\section*{Interpolating energy-ordered bands across a crossing}

\textbf{Student.} My two-leg ladder has two cosine bands. A cosine has Fourier terms in the home cell and the two neighbouring cells and nowhere else. Can I tabulate the lower and the upper band on a few mesh points and Fourier-interpolate each?

\textbf{Lecturer.} You can for each cosine. Let us see whether ``lower'' and ``upper'' are the cosines. Take one orbital per leg in each cell, all orbitals orthonormal, lattice constant $a$, and real hoppings $-t$ along the legs, $-t_r$ on the rungs and $-t_d$ on both diagonals. Bloch sums carry the phase $e^{ikR}$ with $R=ma$ and $m$ an integer. Then
\begin{equation}
H(k)=-\left(\begin{array}{cc}2t\cos ka & g(k)\\ g(k) & 2t\cos ka\end{array}\right),\qquad g(k)=t_r+2t_d\cos ka .
\label{eq:H}
\end{equation}
The vectors $(1,\pm1)/\sqrt2$ are eigenvectors at every $k$, with energies $-2t\cos ka\mp g(k)$. These are your cosines. Assume $0<t_r<2t_d$. Then $g$ vanishes at $\pm k_0$, where
\begin{equation}
\cos k_0a=-\frac{t_r}{2t_d},\qquad 0<k_0a<\pi ,
\end{equation}
and there the cosines cross. The lower band by energy order is
\begin{equation}
E(k)=-2t\cos ka-|g(k)| .
\label{eq:low}
\end{equation}

\textbf{Student.} So the absolute value puts a corner at the crossing. How sharp is it?

\textbf{Lecturer.} Define the slope jump as right slope minus left slope. Just left of $k_0$ we have $g>0$, so $-|g|$ has slope $-g'(k_0)$. Just right of it the slope is $+g'(k_0)$. Hence
\begin{equation}
\Delta v=2g'(k_0)=-4t_d\,a\sin k_0a .
\label{eq:dv}
\end{equation}
Since $E$ is even, the jump at $-k_0$ has the same value. The upper band has $+|g|$ in place of $-|g|$, so its jumps are $-\Delta v$.

\subsection*{The Fourier coefficients}

\textbf{Student.} What does a corner do to the coefficients?

\textbf{Lecturer.} Let $E$ be any continuous band of period $2\pi/a$, made of finitely many pieces that are three times continuously differentiable up to their ends. Let the pieces meet at points $q_s$ with slope jumps $\Delta v_s$. The convention is
\begin{equation}
E(k)=\sum_m c_m e^{ikma},\qquad c_m=\frac{a}{2\pi}\int_{\rm BZ}E(k)\,e^{-ikR}\,dk,\quad R=ma .
\end{equation}
For $R\neq0$ integrate by parts once. The end terms cancel, because $E$ is continuous and periodic:
\begin{equation}
c_m=\frac{a}{2\pi}\,\frac{1}{iR}\int_{\rm BZ}E'(k)\,e^{-ikR}\,dk .
\end{equation}
Integrate by parts again, piece by piece. At $q_s$ the piece on the left and the piece on the right leave
\begin{equation}
\frac{E'(q_s^-)-E'(q_s^+)}{-iR}\,e^{-iq_sR}=\frac{\Delta v_s}{iR}\,e^{-iq_sR} .
\end{equation}
Because $(iR)^2=-R^2$,
\begin{equation}
c_m=-\frac{a}{2\pi R^2}\left[\sum_s\Delta v_s\,e^{-iq_sR}+\int_{\rm BZ}E''(k)\,e^{-ikR}\,dk\right].
\label{eq:parts}
\end{equation}
A third integration by parts bounds the last integral by a constant over $|R|$. A single corner at $k_0$ therefore gives
\begin{equation}
c_m=-\frac{a\,\Delta v}{2\pi R^2}\,e^{-ik_0R}+O(|R|^{-3}) ,
\label{eq:cR}
\end{equation}
and several corners add. For the ladder the corners at $\pm k_0$ add up to $-a\,\Delta v\cos(k_0R)/(\pi R^2)$.

\subsection*{The error on a mesh}

\textbf{Student.} Those coefficients still go to zero. Why should a mesh suffer?

\textbf{Lecturer.} Take $N=2M+1$ points $k_j=2\pi j/(Na)$ with $|j|\le M$, so that the spacing is $\Delta k=2\pi/(Na)$. The interpolant is
\begin{equation}
I_N(k)=\sum_{|p|\le M}\hat c_p\,e^{ikpa},\qquad \hat c_p=\frac1N\sum_j E(k_j)\,e^{-ik_jpa} .
\label{eq:IN}
\end{equation}
On the mesh, $e^{ik_jma}$ does not change when $m$ changes by $N$. The series of $c_m$ converges absolutely, so it may be regrouped, and $\hat c_p=\sum_\ell c_{p+N\ell}$. Subtracting $E$ leaves
\begin{equation}
I_N(k)-E(k)=\sum_{\ell\ne0}\sum_{|p|\le M}c_m\left(e^{ikpa}-e^{ikma}\right),\qquad m=p+N\ell .
\label{eq:alias}
\end{equation}
Each $m$ with $|m|>M$ occurs once. The $O(|m|^{-3})$ parts of $c_m$ thus contribute $O(N^{-2})$ in total.

Now set $k=k_0$ and insert the leading term for the corner at $k_0$. The phases combine to $e^{-ik_0aN\ell}-1$. Write $k_0/\Delta k$ as an integer plus $\theta$ with $0\le\theta<1$. Then $\theta$ is the position of the crossing within its mesh interval, and the phase factor is $e^{-2\pi i\theta\ell}-1$. Pairing $\ell$ with $-\ell$ gives
\begin{equation}
\delta=\frac{\Delta v}{\pi a}\sum_{\ell\ge1}\left(1-\cos2\pi\theta\ell\right)S_\ell,\qquad S_\ell=\sum_{|p|\le M}\frac{1}{(p+N\ell)^2} .
\end{equation}
The sum $S_\ell$ is the midpoint rule with unit steps for an elementary integral:
\begin{equation}
S_\ell=\int_{N\ell-N/2}^{N\ell+N/2}\frac{du}{u^2}+O(N^{-3}\ell^{-4})=\frac{1}{N(\ell^2-\frac14)}+O(N^{-3}\ell^{-4}) .
\label{eq:S}
\end{equation}

\textbf{Student.} And the remaining sum over $\ell$?

\textbf{Lecturer.} Expand $\sin\pi\theta$ in cosines on $0\le\theta\le1$. Its mean is $2/\pi$, and for $\ell\ge1$
\begin{equation}
2\int_0^1\sin\pi\theta\,\cos2\pi\ell\theta\,d\theta=\frac{2}{\pi}\left(\frac{1}{2\ell+1}-\frac{1}{2\ell-1}\right)=-\frac{1}{\pi(\ell^2-\frac14)} .
\label{eq:sine}
\end{equation}
The series is $\pi\sin\pi\theta=2-\sum_{\ell\ge1}\cos(2\pi\ell\theta)/(\ell^2-\frac14)$. At $\theta=0$ it says that $\sum_{\ell\ge1}1/(\ell^2-\frac14)=2$. Replacing the 2 by that sum gives
\begin{equation}
\sum_{\ell\ge1}\frac{1-\cos2\pi\theta\ell}{\ell^2-\frac14}=\pi\sin\pi\theta .
\label{eq:sum}
\end{equation}

\textbf{Student.} The ladder has a second corner at $-k_0$. You dropped it.

\textbf{Lecturer.} It has to be bounded. For a corner at $q\neq k$, the double sum contains $e^{i\varphi p}/(p+N\ell)^2$ with $\varphi=(k-q)a$, times a factor that does not depend on $p$ and has modulus at most 2. For fixed $\ell$ the weights $1/(p+N\ell)^2$ are positive and monotone in $p$. Partial sums of $e^{i\varphi p}$ are at most $1/|\sin(\varphi/2)|$ in modulus. Summation by parts then gives
\begin{equation}
\left|\sum_{|p|\le M}\frac{e^{i\varphi p}}{(p+N\ell)^2}\right|\le\frac{1}{|\sin(\varphi/2)|\,N^2(|\ell|-\frac12)^2} ,
\label{eq:abel}
\end{equation}
which can be summed over $\ell\ne0$. Every corner other than the one at $k$ contributes $O(N^{-2})$. So at the crossing
\begin{equation}
I_N(k_0)-E(k_0)=\frac{\Delta v\,\sin\pi\theta}{aN}+O(N^{-2})=\frac{\Delta v\,\Delta k}{2\pi}\,\sin\pi\theta+O(N^{-2}) .
\label{eq:main}
\end{equation}
The same bound shows that at a fixed $k$ away from all corners the error is $O(N^{-2})$.

\subsection*{Can a better choice beat $1/N$?}

\textbf{Student.} Then I put the crossing on a mesh point. With $\theta=0$ your leading term is gone.

\textbf{Lecturer.} It is gone at $k_0$ itself. Let me bound the largest error over all $k$, for any trigonometric polynomial $T(k)$ of degree at most $M$, interpolating or fitted. Use the Fej\'er kernel
\begin{equation}
F(x)=\sum_{|p|\le M}w_p\,e^{ipx},\qquad w_p=1-\frac{|p|}{M+1} ,
\end{equation}
which is nonnegative and has mean 1. Multiply $E-T$ by $F(x)e^{-iNx}$ with $x=(k-k_0)a$, and average over the zone. The factor $F(x)e^{-iNx}$ contains frequencies from $-(N+M)$ to $-(M+1)$, so $T$ averages to zero. The average cannot exceed the largest error in modulus:
\begin{equation}
\max_k|E-T|\ \ge\ \left|\sum_{|p|\le M}w_p\,c_{N+p}\,e^{ik_0a(N+p)}\right| .
\end{equation}
The corner at $k_0$ enters without any oscillating phase. Its part has modulus $|\Delta v|/(2\pi a)$ times
\begin{equation}
\sum_{|p|\le M}\frac{w_p}{(N+p)^2}\ \ge\ \frac{1}{N^2}\sum_{|p|\le M}w_p=\frac{M+1}{N^2}>\frac{1}{2N} .
\label{eq:fejer}
\end{equation}
The first step pairs $p$ with $-p$ and uses the convexity of $1/u^2$. For any other corner the terms oscillate in $p$, and the weights $w_p/(N+p)^2$ have total variation at most $3/(M+1)^2$, so summation by parts gives $O(N^{-2})$. The $O(|m|^{-3})$ parts of the coefficients add $O(N^{-2})$ too.

From above, equation (\ref{eq:alias}) gives $|I_N-E|\le2\sum_{|m|>M}|c_m|$, and convexity gives $\sum_{m>M}1/m^2\le2/N$. Together,
\begin{equation}
\frac{|\Delta v|}{4\pi aN}-O(N^{-2})\ \le\ \max_k|I_N-E|\ \le\ \frac{4}{\pi aN}\sum_s|\Delta v_s|+O(N^{-2}) .
\label{eq:bounds}
\end{equation}
The largest error is of order $\Delta v\,\Delta k$ and falls as $1/N$, wherever the mesh sits. Outside any fixed neighbourhood of the corners, $|\sin(\varphi/2)|$ in (\ref{eq:abel}) is bounded below and the error is $O(N^{-2})$ uniformly. For large $N$ the largest error therefore lies near a crossing.

\subsection*{Interpolating the matrix}

\textbf{Student.} But the eigenvalues of $H(k)$ have the same corner. Why would interpolating $H$ help?

\textbf{Lecturer.} Because the corner arises when the eigenvalues are sorted, after the interpolation. The entries of (\ref{eq:H}) are trigonometric polynomials of degree 1, hence analytic in $k$. In (\ref{eq:alias}), applied to each entry, every coefficient with $|m|>M$ vanishes once $M\ge1$. So three mesh points reproduce $H(k)$ at all $k$, and diagonalisation then returns (\ref{eq:low}), corner included.

\textbf{Student.} My downfolded Hamiltonians have longer hoppings.

\textbf{Lecturer.} Then take as premise that the hopping matrices between localised Wannier functions obey $\|H_m\|\le Ce^{-\gamma|m|}$ with $\gamma>0$. The series $\sum_mH_me^{ikma}$ converges uniformly in every strip $|{\rm Im}\,ka|\le\gamma'$ with $\gamma'<\gamma$, so $H(k)$ is analytic there. By (\ref{eq:alias}) its interpolation error has norm at most
\begin{equation}
2C\sum_{|m|>M}e^{-\gamma|m|}=\frac{4C\,e^{-\gamma(M+1)}}{1-e^{-\gamma}} .
\end{equation}
The interpolated matrix is Hermitian at real $k$, and Weyl's inequality says that no ordered eigenvalue moves by more than this norm. The matrix route converges exponentially in $N$, crossing or not.

\subsection*{Numbers for the ladder}

\textbf{Student.} Show me the $1/N$.

\textbf{Lecturer.} Take a model ladder with assumed hoppings $t=$ 1 eV, $t_r=$ 0.6 eV and $t_d=$ 0.5 eV. Then $k_0a=$ 2.21, the crossing lies at $E(k_0)=$ 1.20 eV, and (\ref{eq:dv}) gives $|\Delta v|/a=$ 1.60 eV with $\Delta v<0$. Summing the geometric series over $p$ in (\ref{eq:IN}) gives the form to evaluate,
\begin{equation}
I_N(k)=\frac1N\sum_{|j|\le M}E(k_j)\,\frac{\sin[N(k-k_j)a/2]}{\sin[(k-k_j)a/2]} .
\end{equation}
The negative jump makes the interpolant fall below the band at the crossing. The table compares the shortfall $E(k_0)-I_N(k_0)$, computed from the mesh values, with the leading term $-\Delta v\sin(\pi\theta)/(aN)$.

\begin{center}
\begin{tabular}{cccc}
$N$ & $\theta$ & shortfall (meV) & leading term (meV)\\
\hline
27 & 0.515 & 59.5 & 59.2\\
81 & 0.546 & 19.6 & 19.5\\
243 & 0.637 & 6.00 & 5.98
\end{tabular}
\end{center}

\textbf{Student.} From the first row to the last the mesh is nine times finer, and the shortfall drops by a factor of 9.91.

\textbf{Lecturer.} The leading term drops by 9 times the ratio of the two values of $\sin\pi\theta$, which is 9.89. Interpolating the matrix from three mesh points and then diagonalising gives 1.20 eV at $k_0$, the energy of the crossing itself.